\section*{Stefan Flow and Precursor Uptake in Thick Porous Slabs, part 2}

Methyltrichlorosilane vapour (A) enters a porous slab and deposits SiC on the pore walls, releasing three HCl molecules (B) per molecule of A. The net outward gas motion, the Stefan flow, lowers the initial uptake below that of Fick's law alone.

The slab, of thickness $2L$, is fed from both faces. Depth $z$ runs inward from a face (the mouth) to the midplane, where fluxes vanish. Molar fluxes $N_A$ and $N_B=-3N_A$ are per area of porous body, positive inward. The mole fraction of A is $x$, with $x_0$ at the mouth. Temperature $T$, pressure $p_0$ and gas concentration $c$ are taken as uniform. Deposition rates are $Kcx$ per volume of porous body and $k_scx$ per wall area. With effective diffusivity $D$ and $\delta=2$,
\begin{equation}
N_A=-\frac{cD}{1+\delta x}\frac{dx}{dz}. \label{flux}
\end{equation}
Let $\ell=\sqrt{D/K}$, $s=z/\ell$, $J=N_A\ell/(cD)$ and
\begin{equation}
u=\int_0^x\frac{dx'}{1+\delta x'}
=\frac{\ln(1+\delta x)}{\delta}, \label{udef}
\end{equation}
so $J=-du/ds$ and $d^2u/ds^2=x$. With $G(x)=\int_0^x x'\,dx'/(1+\delta x')$ and midplane value $x_L$, the first integral is
\begin{equation}
J^2=2\left[G(x)-G(x_L)\right]. \label{first}
\end{equation}
In a thick slab $x_L\to0$ and
\begin{equation}
N_A(0)=\frac{cD}{\ell}S(x_0)=c\sqrt{DK}\,S(x_0), \label{uptake}
\end{equation}
where $S(x_0)=\sqrt{x_0-\tfrac12\ln(1+2x_0)}$ and $S(1)=0.6713$. Without Stefan flow, $S$ becomes $x_0$. The mean deposit depth for $x_0=1$ is $0.818\,\ell$, against $\ell$. The reduction for $x_0=1$ is 23.8 percent at $L/\ell=1$, 31.6 at 2, and about $\delta x_0(L/\ell)^2/3$ (as a fraction) in thin slabs.

Example: $x_0=1$, $T=1370$ K, $p_0=20$ kPa, $c=1.756$ mol/m$^3$, $L=20$ mm, pore diameter $d=100\ \mu$m, porosity $\varepsilon=0.40$, tortuosity $\tau=3$, $k_s=0.020$ cm/s, $K=3.20$ s$^{-1}$, free-gas diffusivity $D_0=4.08$ cm$^2$/s, $D=\varepsilon D_0/\tau=0.544$ cm$^2$/s, $\ell=0.412$ cm. Hard-sphere diameters are $\sigma_A=0.60$ and $\sigma_B=0.33$ nm, with mean $\sigma_{AB}$; molar masses are $M_A=149.48$ and $M_B=36.46$ g/mol; $m_B$ is the HCl molecular mass and $n=p_0/(k_BT)$.

\subsection{Uptake and time scales}

The precursor flux into each face is
\begin{equation}
N_A(0)=0.6713\times
\frac{1.756\times5.44\times10^{-5}}{4.12\times10^{-3}}
=0.0156\ \mathrm{mol\,m^{-2}\,s^{-1}}.
\end{equation}
Each mole leaves $149.48-3\times36.46=40.10$ g of SiC. The uptake is therefore 224 mg/(cm$^2$ h) with Stefan flow and 334 mg/(cm$^2$ h) without it. The mean depth of the deposit is $0.818\,\ell=3.4$ mm, against 4.1 mm.

The absolute numbers are less certain than their ratio. Since uptake varies as $\sqrt{DK}$ and $D$ as $\sigma_{AB}^{-2}$, an error of 10 percent in the mean diameter shifts both uptakes by about 10 percent and leaves their ratio unchanged. An estimate with rough Lennard-Jones parameters in place of hard spheres gives $D_0\approx4.6$ cm$^2$/s, which would raise both uptakes by about 6 percent.

At the mouth the deposit grows at the speed $k_scM/\rho$, where $M$ is the molar mass of SiC and $\rho=3.2$ g/cm$^3$ its density. This gives 15.8 $\mu$m/h. A pore of radius 50 $\mu$m closes at the mouth after $50/15.8=3.2$ h if that growth continues. To compare this with the response of the gas, restore the storage term $\varepsilon c\,\partial x/\partial t$ in the precursor balance. Its ratio to the reaction term $Kcx$ defines the response time $\varepsilon/K=0.40/3.20=0.125$ s. The gas profile is therefore steady on the time scale of pore closure, although the uptake itself falls as the pores narrow. After one hour the pore radius at the mouth is already about a third smaller, so the hourly figures above are initial rates.

\subsection{Wall collisions and the pressure gradient}

The mean free paths of the two pure gases at this pressure, $1/(\sqrt2\,\pi\sigma^2n)$, are 0.6 $\mu$m for the precursor and 2.0 $\mu$m for HCl. They are small but not zero compared with the pore diameter. Wall collisions add friction, and this friction prevents the pressure from being uniform.

The dusty-gas model includes both effects. The gradient of each partial pressure balances friction against the other species and against the wall. Let $D_{KA}$ and $D_{KB}$ be the effective Knudsen diffusivities. For the diffusive fluxes $F_A$ and $F_B$, excluding viscous flow, the balance for A is
\begin{equation}
\frac{F_A}{D_{KA}}+\frac{(1-x)F_A-xF_B}{D}
=-\frac{1}{RT}\frac{d(px)}{dz}. \label{dustyraw}
\end{equation}
Viscous flow adds a total flux $N_v=-(Bp/\mu RT)\,dp/dz$ without separating the gases, where $B$ is the permeability and $\mu$ the viscosity. Thus $F_A=N_A-xN_v$ and $F_B=N_B-(1-x)N_v$. In the binary term the two viscous contributions, $-(1-x)xN_v$ and $+x(1-x)N_v$, cancel. The wall term retains its contribution, and moving it to the right gives
\begin{multline}
\frac{N_A}{D_{KA}}+\frac{(1-x)N_A-xN_B}{D}\\
=-\frac{1}{RT}\left[\frac{d(px)}{dz}
+\frac{xBp}{\mu D_{KA}}\frac{dp}{dz}\right]. \label{dusty}
\end{multline}
The equation for B follows by exchanging the labels and replacing $x$ by $1-x$. If wall friction and the pressure gradient are dropped, $N_B=-3N_A$ turns \eqref{dusty} into $N_A(1+2x)=-cD\,dx/dz$, the flux law of the first half.

Adding the equations for A and B cancels the binary friction:
\begin{multline}
\frac{N_A}{D_{KA}}+\frac{N_B}{D_{KB}}\\
=-\frac{1}{RT}\frac{dp}{dz}
\left[1+\frac{Bp}{\mu}
\left(\frac{x}{D_{KA}}+\frac{1-x}{D_{KB}}\right)\right].
\label{pressure}
\end{multline}
Knudsen diffusivities vary as the inverse square root of molar mass, so $D_{KA}/D_{KB}=\sqrt{36.46/149.48}=0.494$. With $N_B=-3N_A$ the left side equals $(1-3\times0.494)N_A/D_{KA}=-0.482\,N_A/D_{KA}$. The pressure must rise inward. A uniform pressure would require a flux ratio of $-1/0.494=-2.02$, whereas stoichiometry demands $-3$. The isobaric assumption is therefore an approximation for wide pores.

For a cylindrical pore the free Knudsen diffusivity is $(d/3)\sqrt{8RT/\pi M_A}$ and the permeability is $d^2/32$. Both are multiplied by $\varepsilon/\tau$ in the porous body. The viscosity is taken as that of hard-sphere HCl, $5\sqrt{m_Bk_BT/\pi}/(16\sigma_B^2)=55\ \mu$Pa s. The ratio $a=D/D_{KA}$ is then 0.028. Collocation of the two flux equations and the two balances, with local concentration $p/RT$ and $D$ varying as $1/p$, gives a pressure rise of 0.12 percent and an uptake 0.85 percent below the isobaric result. The precursor is less viscous than HCl; with a composition-dependent mixture viscosity the pressure rise is about 0.10 percent and the change in uptake stays at 0.85 percent.

Most of this change can be traced to friction of A on the wall. If that term alone is added, $1+2x$ becomes $1+a+2x$. To first order in $a$, the first integral changes by
\begin{equation}
\Delta(J^2)=-2a\int_0^1\frac{x\,dx}{(1+2x)^2}
=-\frac{a}{2}\left(\ln3-\frac23\right)=-0.216\,a .
\end{equation}
Dividing by $2S(1)^2=0.901$ gives a relative uptake change of $-0.24a$, or $-0.67$ percent. The remainder comes from the pressure terms and from higher orders in $a$.

A fair reference without Stefan flow must include the same wall resistance. It uses $N_A(1/D+1/D_{KA})=-c\,dx/dz$, for which the scaled thick-slab uptake is $1/\sqrt{1+a}$. Relative to this reference the reduction is 32.5 percent.

\subsection{Very narrow pores}

When wall collisions dominate, \eqref{dusty} reduces to $N_A=-(D_{KA}/RT)\,d(px)/dz$, provided viscous flow is also weak. The product gas no longer obstructs the precursor, and the resistance $1+2x$ disappears. Equation \eqref{pressure} becomes
\begin{equation}
\frac{dp}{dz}=0.482\,\frac{RT\,N_A}{D_{KA}}
=-0.482\,\frac{d(px)}{dz}.
\end{equation}
As the precursor pressure falls from $p_0$ to zero, the total pressure rises by 48 percent. The full dusty-gas equations for pores of 10 nm, at the same temperature and mouth pressure, give a rise of 47.7 percent and a Stefan reduction of 0.3 percent relative to the reference with wall resistance. A correction of 33 percent applied to such pores would therefore be wrong, even though the stoichiometry is unchanged.

\subsection{Gas film outside the slab}

The mouth is at $x_0=1$ only if fresh vapour removes the HCl from the face efficiently. Suppose instead that a stagnant gas film of thickness $b=1$ mm separates the face from pure vapour. Nothing reacts in the film, so $N_A$ is constant there, and the flux law with $D_0$ integrates to
\begin{equation}
N_A b=cD_0\int_{x_0}^{1}\frac{dx}{1+2x}
=\frac{cD_0}{2}\ln\frac{3}{1+2x_0}.
\end{equation}
Equating this flux to the uptake $(cD/\ell)S(x_0)$ gives
\begin{equation}
\frac12\ln\frac{3}{1+2x_0}
=\frac{\varepsilon b}{\tau\ell}\,S(x_0),\qquad
\frac{\varepsilon b}{\tau\ell}=0.0323 .
\end{equation}
A root search yields $x_0=0.939$. The uptake is 4.6 percent below that with a pure mouth. Without Stefan flow the matching condition is $1-x_0=0.0323\,x_0$. For the same film and bulk gas, Stefan flow now reduces the uptake by 33.9 percent, slightly more than before, because it also hinders supply through the film.

\subsection{Cooling by the reaction}

The deposition is taken to absorb $h=180$ kJ per mole of precursor, a rough value. Let $\kappa=5$ W/(m K) be the thermal conductivity of the preform, also rough, and let heat enter through the faces. Neglecting heat carried by the gas, the energy balance is
\begin{equation}
\kappa\frac{d^2T}{dz^2}=hKcx=-h\frac{dN_A}{dz}.
\end{equation}
Both $dT/dz$ and $N_A$ vanish at the midplane, so $\kappa\,dT/dz=-hN_A$. Integrating the flux over depth in a thick slab gives
\begin{equation}
\Delta T=\frac{h}{\kappa}\int_0^L N_A\,dz
=\frac{hcD}{2\kappa}\ln3=1.9\ \mathrm{K}.
\end{equation}
The drop varies as $1/\kappa$, and a porous preform may conduct much less than assumed: at $\kappa=1$ W/(m K) it would be about 9 K. With $cD$ held constant, this drop does not depend on how $K$ varies with depth. It is counted from the face, whose temperature is taken as given. The heat flux $hN_A(0)=2.8$ kW/m$^2$ must also reach the face from outside. If it arrives by radiation between black surfaces, the face is about 5 K colder than its surroundings, so the furnace temperature should not be used as the face temperature without this correction.

For a rough activation energy of 200 kJ/mol, cooling the whole slab by 1.9 K would lower $K$ by about 2.4 percent and the uptake by 1.2 percent. The actual loss from the temperature dependence of $K$ is smaller, because only the interior is that cold. This uses the fact that lowering the rate constant at any depth cannot raise the uptake. To show it, write the problem as $u''=r(s)x(u)$, where $r$ is the local rate constant divided by its mouth value and $x$ increases with $u$. Let $u_1$ belong to the larger $r$. If $u_1-u_2$ had a positive maximum, its second derivative there would be positive, which is impossible; the zero slope excludes such a maximum at the midplane too. Hence $u_1\leq u_2$ with equality at the mouth, and $u_1$ has the steeper initial fall.

\subsection{Inhibition by the product}

Adsorbed HCl can block deposition sites. A simple trial law is
\begin{equation}
\text{rate}=\frac{Kcx}{1+\beta(1-x)},
\end{equation}
with $\beta=1$ chosen for illustration and $K$ held fixed. The steps leading to the first integral remain valid with the new rate, and for a thick slab
\begin{align}
J(0)^2&=2\int_0^1\frac{x\,dx}{(1+2x)(2-x)}\nonumber\\
&=\frac45\ln2-\frac15\ln3=0.3348 .
\end{align}
The integral follows from the decomposition of the integrand into $-\tfrac15(1+2x)^{-1}+\tfrac25(2-x)^{-1}$. Thus $J(0)=0.579$, which is 13.8 percent below the uninhibited value. Without Stefan flow,
\begin{equation}
J(0)^2=2\int_0^1\frac{x\,dx}{2-x}=4\ln2-2=0.7726,
\end{equation}
or $J(0)=0.879$. The Stefan reduction becomes 34.2 percent. For this trial law, inhibition changes the absolute uptake much more than the ratio.

\subsection{Relation to practical infiltration}

Silicon carbide is infiltrated from methyltrichlorosilane in practice, but hydrogen is usually added in excess, and deposition is kept slow so that the interior fills before the surface closes. The pure feed and the growth speed of 16 $\mu$m/h are therefore far from typical. The effect of dilution depends on the diluent. If all gases had the same diffusivity and hydrogen had no net flux, the total flux would still be $-2N_A$ and the same resistance $1+2x$ would apply; a feed with $x_0=0.1$ would then show a reduction of 6 percent instead of 33. For hydrogen this figure is much too low. Hydrogen is light and small and offers the precursor little friction, so friction with the outgoing HCl remains important even at $x_0=0.1$. With hard-sphere diffusivities and a hydrogen diameter of 0.27 nm, the three-component diffusion equations for a thick slab at $x_0=0.1$ give a reduction of about 18 percent relative to a calculation in which one HCl leaves for each precursor molecule that enters, and about 28 percent relative to Fick's law with the diffusivity of the precursor in hydrogen. These two figures are rough. Lennard-Jones diffusivities give about 19 and 31 percent. Wall collisions also matter more in hydrogen, where the ratio of the precursor's diffusivity to $D_{KA}$ is about 0.12 in the 100 $\mu$m pores, and including them gives about 17.5 and 26 percent. With the diffusivity in hydrogen the example slab has $L/\ell$ near 2.3, so it is only barely thick. A design calculation therefore needs the multicomponent equations. Slower deposition weakens the effect. With pure feed and a growth speed of 1 $\mu$m/h, all else fixed, $\ell$ is about 16 mm. The 40 mm slab then has $L/\ell=1.2$ and a reduction between 24 and 32 percent, while a 3 mm slab has $L/\ell=0.09$ and a reduction below 1 percent. Decomposition of the precursor in the gas and deposition of excess carbon or silicon are not included. At 1370 K the decomposition may be as fast as the deposition or faster, so the absolute uptakes above illustrate the model and are not predictions for a real reactor. Such side reactions would change the species present and the value of $\nu$, and their effect cannot be obtained from this model. Attack of hot HCl on the silicon carbide is also left out. Without added hydrogen it may not be negligible deep in the slab, where the gas is almost all HCl.
